# Synergy of an Atomic-Layer Etch: Definition, Kinetics and Limits: test program

```python
# Synergy of an atomic-layer etch: S = (E - alpha - beta) / E.
# E: thickness removed per full cycle; alpha, beta: thickness removed per
# cycle by the chlorine step alone and by the ion step alone (all in nm).
# Kinetic model: a surface fraction theta carries a modified layer of
# thickness d. Chlorine step: theta' = kA (1-theta), spontaneous etch rate rA.
# Ion step: theta' = -kB theta, removal rate d kB theta + rB (1-theta).
# Result under test, with a = kA tA, b = kB tB:
#   E = alpha + beta + (d - rB/kB) X,
#   X = (1-exp(-a)) (1-exp(-b)) / (1-exp(-a-b)).
# Direct integration of repeated cycles is compared with these formulas.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from scipy import constants as const


def simulate(p, tA, tB, chlorine=True, ions=True, leak=0.0, cycles=14):
    """Last cycle's removal [modified, bare, spontaneous] and end coverages."""
    theta = 0.0
    ends = []
    parts = np.zeros(3)

    def chlorine_rhs(t, y):
        return [p["kA"] * (1 - y[0]), 0.0, 0.0, p["rA"]]

    def ion_rhs(t, y):
        refill = leak * p["kA"] * (1 - y[0]) if chlorine else 0.0
        return [-p["kB"] * y[0] + refill, p["d"] * p["kB"] * y[0],
                p["rB"] * (1 - y[0]), 0.0]

    for _ in range(cycles):
        y = np.array([theta, 0.0, 0.0, 0.0])
        if chlorine:
            y = solve_ivp(chlorine_rhs, (0, tA), y, method="DOP853",
                          rtol=1e-10, atol=1e-12).y[:, -1]
        if ions:
            y = solve_ivp(ion_rhs, (0, tB), y, method="DOP853",
                          rtol=1e-10, atol=1e-12).y[:, -1]
        theta = y[0]
        parts = y[1:]
        ends.append(theta)
    return parts, np.array(ends)


def measured(p, tA, tB, leak=0.0):
    """E, alpha, beta and S from three simulated experiments."""
    full = simulate(p, tA, tB, leak=leak)[0].sum()
    only_chlorine = simulate(p, tA, tB, ions=False)[0].sum()
    only_ions = simulate(p, tA, tB, chlorine=False)[0].sum()
    synergy = (full - only_chlorine - only_ions) / full
    return full, only_chlorine, only_ions, synergy


def exchanged(a, b):
    return np.expm1(-a) * np.expm1(-b) / (-np.expm1(-a - b))


def predicted(p, tA, tB):
    alpha_f, beta_f = p["rA"] * tA, p["rB"] * tB
    excess_f = ((p["d"] - p["rB"] / p["kB"])
                * exchanged(p["kA"] * tA, p["kB"] * tB))
    full = alpha_f + beta_f + excess_f
    return full, alpha_f, beta_f, excess_f / full


# Given data and round model parameters
E, alpha, beta = 0.70, 0.05, 0.05
tA, tB, kA, kB = 5.0, 10.0, 1.0, 0.5
S = (E - alpha - beta) / E
X = exchanged(kA * tA, kB * tB)
rA, rB = alpha / tA, beta / tB
d = (E - alpha - beta) / X + rB / kB
recipe = dict(kA=kA, kB=kB, rA=rA, rB=rB, d=d)

# The simulated experiments must return the given data and the synergy
sim = measured(recipe, tA, tB)
assert np.allclose(sim, (E, alpha, beta, 6 / 7), atol=1e-7)
parts, ends = simulate(recipe, tA, tB)
modified, bare, spontaneous = parts
assert abs(modified - d * X) < 1e-7
assert abs(bare - (beta - rB * X / kB)) < 1e-7
assert modified / E > S and bare < beta

# Unsaturated recipe: formula and approach to the repeating state
weak = dict(kA=0.7, kB=0.9, rA=0.03, rB=0.08, d=0.5)
assert np.allclose(measured(weak, 1.0, 1.0), predicted(weak, 1.0, 1.0),
                   atol=1e-7)
early = simulate(weak, 1.0, 1.0, cycles=3)[1]
shrink = (early[2] - early[1]) / (early[1] - early[0])
assert abs(shrink - np.exp(-1.6)) < 1e-6

# A modified layer thinner than rB/kB protects the surface: negative synergy
protecting = dict(recipe, d=0.5 * rB / kB)
S_protecting = measured(protecting, tA, tB)[3]
assert S_protecting < 0

# Uncertainty: linear propagation against random sampling
n_cycles, u_total = 100, 0.5
u = u_total / n_cycles
u_S = np.sqrt(2 * u**2 / E**2 + ((alpha + beta) * u / E**2) ** 2)
rng = np.random.default_rng(7)
sE, sa, sb = (rng.normal(m, u, 400000) for m in (E, alpha, beta))
u_S_sampled = np.std((sE - sa - sb) / sE)
assert abs(u_S_sampled / u_S - 1) < 0.01

# Dependence on the ion-step time
best = minimize_scalar(lambda t: -predicted(recipe, tA, t)[3],
                       bounds=(0.5, 40), method="bounded",
                       options={"xatol": 1e-7})
t_best = best.x
at_best = measured(recipe, tA, t_best)
left_best = simulate(recipe, tA, t_best)[1][-1]
for factor in (0.8, 1.2):
    assert measured(recipe, tA, factor * t_best)[3] < at_best[3]
double = measured(recipe, tA, 2 * tB)
quadruple = measured(recipe, tA, 4 * tB)
assert at_best[3] > S > double[3] > quadruple[3]
assert t_best < tB and left_best > ends[-1]

# GaN conversion (rough lattice constants) and assumed ion flux
a_lat, c_lat = 0.319, 0.519
density = 2 / (np.sqrt(3) / 2 * a_lat**2 * c_lat)
flux_cm2 = 3e15
flux_nm2 = flux_cm2 * 1e-14
current = flux_cm2 * const.e * 1e3
yield_bare = rB * density / flux_nm2
yield_modified = d * kB * density / flux_nm2

# Neglected effect: residual chlorine during the ion step
leak = 0.01
leaky = measured(recipe, tA, tB, leak=leak)
assert leaky[0] > E and leaky[3] > S

# Neglected effect: wafer heating, spontaneous etch thermally activated
T0, dT, E_act = 300.0, 20.0, 0.20
kB_eV = const.k / const.e
heat_factor = np.exp(E_act / kB_eV * (1 / T0 - 1 / (T0 + dT)))
hot = measured(dict(recipe, rA=rA * heat_factor), tA, tB)
assert hot[3] < S

# Neglected effect: ion energy, yield proportional to sqrt(E)-sqrt(threshold)
E_ion, dE_ion, thr_bare, thr_mod = 70.0, 10.0, 40.0, 15.0


def energy_gain(threshold):
    return ((np.sqrt(E_ion + dE_ion) - np.sqrt(threshold))
            / (np.sqrt(E_ion) - np.sqrt(threshold)))


energetic = measured(dict(recipe, rB=rB * energy_gain(thr_bare),
                          kB=kB * energy_gain(thr_mod)), tA, tB)
assert energetic[3] < S

# Neglected effect: modified layer removed at constant rate until exhausted
start = 1 - np.exp(-kA * tA)
times = (np.arange(100000) + 0.5) * tB / 100000
cover = np.maximum(start - kB * times, 0)
E_constant = alpha + d * start + rB * tB * np.mean(1 - cover)
S_constant = (E_constant - alpha - beta) / E_constant

print(f"Given: E = {E:.2f} nm, alpha = {alpha:.2f} nm, beta = {beta:.2f} nm")
print(f"Additive baseline alpha+beta = {alpha + beta:.2f} nm")
print(f"Excess E-alpha-beta = {E - alpha - beta:.2f} nm")
print(f"Synergy S = {100 * S:.3f} percent")
print(f"If only one control is subtracted: {100 * (E-alpha)/E:.1f} percent")
print(f"Excess over baseline: {100*(E-alpha-beta)/(alpha+beta):.0f} percent")
print(f"Cycles = {n_cycles}, thickness uncertainty = {u_total:.1f} nm")
print(f"Uncertainty per cycle = {u:.4f} nm")
print(f"Uncertainty of S: formula {100*u_S:.2f} percentage points")
print(f"Uncertainty of S: sampled {100*u_S_sampled:.2f} percentage points")
print(f"Step times: chlorine {tA:.0f} s, ions {tB:.0f} s")
print(f"Rates: kA = {kA:.1f} 1/s, kB = {kB:.1f} 1/s")
print(f"Rates: rA = {rA:.3f} nm/s, rB = {rB:.3f} nm/s")
print(f"Dimensionless doses: a = {kA*tA:.1f}, b = {kB*tB:.1f}")
print(f"Exchanged coverage X = {X:.5f}")
print(f"Protection length rB/kB = {rB/kB:.4f} nm")
print(f"Modified-layer thickness d = {d:.4f} nm")
print(f"Simulated E = {sim[0]:.5f} nm, S = {100*sim[3]:.3f} percent")
print(f"Removed as modified layer = {modified:.4f} nm")
print(f"Removed by bare sputtering = {bare:.4f} nm")
print(f"Removed spontaneously = {spontaneous:.4f} nm")
print(f"Modified-layer share of E = {100*modified/E:.2f} percent")
print(f"Coverage left after ion step = {100*ends[-1]:.2f} percent")
print(f"Unsaturated test: shrink factor per cycle = {shrink:.4f}")
print(f"S for d = half of rB/kB: {100*S_protecting:.2f} percent")
print(f"Ion time of largest S = {t_best:.2f} s")
print(f"There: E = {at_best[0]:.3f} nm, S = {100*at_best[3]:.2f} percent")
print(f"There: coverage left = {100*left_best:.1f} percent")
print(f"Ion time {2*tB:.0f} s: E = {double[0]:.3f} nm, "
      f"S = {100*double[3]:.1f} percent")
print(f"Ion time {4*tB:.0f} s: E = {quadruple[0]:.3f} nm, "
      f"S = {100*quadruple[3]:.1f} percent")
print(f"GaN lattice (rough): a = {a_lat:.3f} nm, c = {c_lat:.3f} nm")
print(f"Ga density = {density:.1f} per nm3, bilayer = {c_lat/2:.4f} nm")
print(f"E = {E/(c_lat/2):.2f} bilayers = {E*density:.1f} Ga per nm2")
print(f"d = {d/(c_lat/2):.2f} bilayers")
print(f"Ion flux = {flux_cm2:.1e} per cm2 s = {current:.2f} mA/cm2")
print(f"Bare sputter yield = {yield_bare:.4f} Ga per ion")
print(f"Modified-layer initial yield = {yield_modified:.2f} Ga per ion")
print(f"Residual chlorine {100*leak:.0f} percent: E = {leaky[0]:.3f} nm, "
      f"S = {100*leaky[3]:.1f} percent")
print(f"Heating {T0:.0f} K by {dT:.0f} K, activation {E_act:.2f} eV: "
      f"factor {heat_factor:.2f}")
print(f"Heated: alpha = {hot[1]:.3f} nm, E = {hot[0]:.3f} nm, "
      f"S = {100*hot[3]:.1f} percent")
print(f"Ion energy {E_ion:.0f} eV raised by {dE_ion:.0f} eV")
print(f"Thresholds: bare {thr_bare:.0f} eV, modified {thr_mod:.0f} eV")
print(f"Raised energy: beta = {energetic[2]:.3f} nm, "
      f"E = {energetic[0]:.3f} nm, S = {100*energetic[3]:.1f} percent")
print(f"Constant-rate layer removal: E = {E_constant:.4f} nm, "
      f"S = {100*S_constant:.2f} percent")
print("done: every assertion held")
```

It prints:

```
Given: E = 0.70 nm, alpha = 0.05 nm, beta = 0.05 nm
Additive baseline alpha+beta = 0.10 nm
Excess E-alpha-beta = 0.60 nm
Synergy S = 85.714 percent
If only one control is subtracted: 92.9 percent
Excess over baseline: 600 percent
Cycles = 100, thickness uncertainty = 0.5 nm
Uncertainty per cycle = 0.0050 nm
Uncertainty of S: formula 1.02 percentage points
Uncertainty of S: sampled 1.02 percentage points
Step times: chlorine 5 s, ions 10 s
Rates: kA = 1.0 1/s, kB = 0.5 1/s
Rates: rA = 0.010 nm/s, rB = 0.005 nm/s
Dimensionless doses: a = 5.0, b = 5.0
Exchanged coverage X = 0.98661
Protection length rB/kB = 0.0100 nm
Modified-layer thickness d = 0.6181 nm
Simulated E = 0.70000 nm, S = 85.714 percent
Removed as modified layer = 0.6099 nm
Removed by bare sputtering = 0.0401 nm
Removed spontaneously = 0.0500 nm
Modified-layer share of E = 87.12 percent
Coverage left after ion step = 0.67 percent
Unsaturated test: shrink factor per cycle = 0.2019
S for d = half of rB/kB: -5.19 percent
Ion time of largest S = 4.17 s
There: E = 0.600 nm, S = 88.20 percent
There: coverage left = 12.4 percent
Ion time 20 s: E = 0.754 nm, S = 80.1 percent
Ion time 40 s: E = 0.854 nm, S = 70.7 percent
GaN lattice (rough): a = 0.319 nm, c = 0.519 nm
Ga density = 43.7 per nm3, bilayer = 0.2595 nm
E = 2.70 bilayers = 30.6 Ga per nm2
d = 2.38 bilayers
Ion flux = 3.0e+15 per cm2 s = 0.48 mA/cm2
Bare sputter yield = 0.0073 Ga per ion
Modified-layer initial yield = 0.45 Ga per ion
Residual chlorine 1 percent: E = 0.737 nm, S = 86.4 percent
Heating 300 K by 20 K, activation 0.20 eV: factor 1.62
Heated: alpha = 0.081 nm, E = 0.731 nm, S = 82.1 percent
Ion energy 70 eV raised by 10 eV
Thresholds: bare 40 eV, modified 15 eV
Raised energy: beta = 0.064 nm, E = 0.715 nm, S = 84.0 percent
Constant-rate layer removal: E = 0.7090 nm, S = 85.90 percent
done: every assertion held
```
